# Lead Bloch modes when the interlayer hopping matrix is singular: a program that tests the result

```python
"""Bloch factors of a periodic lead whose interlayer hopping is singular.

Result under test: with M = E - H (H: layer Hamiltonian) and T the hopping
from layer j to j+1, all Bloch factors lam, zero and infinite ones included,
are the ratios alpha/beta of the pencil
    A = [[0, 1], [-T^+, M]],   B = [[1, 0], [0, T]],
and the decaying subspace gives F with psi(1) = F psi(0) and the lead
self-energy T F. T is never inverted.
Energies are in eV, lengths in angstrom; the layer length is 1 in the
random test lead.
"""
import numpy as np
from numpy.linalg import inv, eigvalsh, norm, det
from scipy import constants as sc
from scipy.linalg import eig, ordqz, null_space


def dag(X):
    return X.conj().T


def pencil(M, T):
    one, zero = np.eye(len(T)), np.zeros((len(T), len(T)))
    A = np.block([[zero, one], [-dag(T), M]]).astype(complex)
    B = np.block([[one, zero], [zero, T]]).astype(complex)
    return A, B


def modes(M, T, tol=1e-7):
    """Finite factors, their vectors, masks of zero/infinite, all pairs."""
    A, B = pencil(M, T)
    pairs, X = eig(A, B, homogeneous_eigvals=True)
    pairs = pairs / norm(pairs, axis=0)
    is_zero = abs(pairs[0]) < tol
    is_inf = abs(pairs[1]) < tol
    finite = ~(is_zero | is_inf)
    lam = pairs[0, finite] / pairs[1, finite]
    u = X[:len(T), finite]
    return lam, u / norm(u, axis=0), is_zero, is_inf, pairs


def velocity(lam, u, T):
    """dE/d(ka) of propagating modes with normalized vectors u."""
    return -2 * np.imag(lam * np.einsum('im,ij,jm->m', u.conj(), T, u))


def F_from_modes(M, T):
    """Real energy: decaying modes, right-movers and the kernel of T^+."""
    lam, u = modes(M, T)[:2]
    on_circle = abs(abs(lam) - 1) < 1e-7
    right = on_circle & (velocity(lam, u, T) > 0)
    keep = right | (~on_circle & (abs(lam) < 1))
    kernel = null_space(dag(T), rcond=1e-10)
    U = np.hstack([u[:, keep], kernel])
    assert U.shape == T.shape
    factors = np.concatenate([lam[keep], np.zeros(kernel.shape[1])])
    return U @ np.diag(factors) @ inv(U), int(right.sum())


def F_from_subspace(M, T):
    """Ordered QZ: needs no eigenvectors and tolerates Jordan chains."""
    n = len(T)
    A, B = pencil(M, T)
    res = ordqz(A, B, sort=lambda a, b: abs(a) < abs(b), output='complex')
    assert np.sum(abs(res[2]) < abs(res[3])) == n
    Z = res[5]
    return Z[n:, :n] @ inv(Z[:n, :n])


# ---------- random lead with rank-deficient hopping ----------
rng = np.random.default_rng(7)


def cgauss(p, q):
    return rng.normal(size=(p, q)) + 1j * rng.normal(size=(p, q))


n, r = 6, 2
H = cgauss(n, n)
H = (H + dag(H)) / 4
T = cgauss(n, r) @ cgauss(r, n) / 6


def bands(theta):
    ph = np.exp(1j * theta)
    return eigvalsh(H + ph * T + dag(T) / ph)


theta0, h = 0.9, 1e-4
slopes = (bands(theta0 + h) - bands(theta0 - h)) / (2 * h)
E = bands(theta0)[np.argmax(abs(slopes))]
M = E * np.eye(n) - H
lam, u, is_zero, is_inf, _ = modes(M, T)
assert is_zero.sum() == n - r and is_inf.sum() == n - r
assert len(lam) == 2 * r
err_qz = min(abs(lam - np.exp(1j * theta0)))
assert err_qz < 1e-10

# determinant of the quadratic problem, coefficients by sampling
count = 2 * n + 1
z = np.exp(2j * np.pi * np.arange(count) / count)
coef = np.fft.fft([det(dag(T) - x * M + x * x * T) for x in z]) / count
scale = max(abs(coef))
assert max(abs(coef[:n - r])) < 1e-11 * scale
assert max(abs(coef[n + r + 1:])) < 1e-11 * scale
roots = np.roots(coef[n - r:n + r + 1][::-1])
err_roots = max(min(abs(lam - x)) / abs(x) for x in roots)
assert err_roots < 1e-7
sing = np.linalg.svd(T, compute_uv=False)
ker_R, ker_L = null_space(T, rcond=1e-10), null_space(dag(T), rcond=1e-10)
lead_coef = np.prod(sing[:r]) * abs(det(dag(ker_R) @ M @ ker_L))
assert abs(lead_coef / abs(coef[n - r]) - 1) < 1e-8
assert max(min(abs(x * lam.conj() - 1)) for x in lam) < 1e-8

# velocities against band derivatives
on_circle = abs(abs(lam) - 1) < 1e-7
vel = velocity(lam, u, T)
err_vel = 0.0
for x, v in zip(lam[on_circle], vel[on_circle]):
    th = np.angle(x)
    b = np.argmin(abs(bands(th) - E))
    fd = (bands(th + h)[b] - bands(th - h)[b]) / (2 * h)
    err_vel = max(err_vel, abs(fd - v))
assert err_vel < 1e-5

# self-energy: grow the lead one layer at a time at complex energy
eta = 0.05
Mc = M + 1j * eta * np.eye(n)
g = inv(Mc)
for _ in range(4000):
    g = inv(Mc - T @ g @ dag(T))
Fc = F_from_subspace(Mc, T)
err_sigma = norm(T @ Fc - T @ g @ dag(T))
assert err_sigma < 1e-9
assert norm(Fc - g @ dag(T)) < 1e-9
F_R, n_right = F_from_modes(M, T)
F_near = F_from_subspace(M + 1e-8j * np.eye(n), T)
err_real = norm(T @ (F_R - F_near))
assert err_real < 1e-5

# a perfect lead transmits one unit per open channel
F_L, n_left = F_from_modes(M, dag(T))
sig_R, sig_L = T @ F_R, dag(T) @ F_L
G = inv(M - sig_R - sig_L)
gam_R, gam_L = 1j * (sig_R - dag(sig_R)), 1j * (sig_L - dag(sig_L))
trans = np.trace(gam_L @ G @ gam_R @ dag(G)).real
assert n_right == n_left and abs(trans - n_right) < 1e-7

# regularize-and-invert alternative
best_err, best_delta = np.inf, None
for p in range(2, 15):
    Td = T + 10.0**(-p) * np.eye(n)
    P = np.block([[np.zeros((n, n)), np.eye(n)],
                  [-inv(Td) @ dag(Td), inv(Td) @ M]])
    e = min(abs(np.linalg.eigvals(P) - np.exp(1j * theta0)))
    if e < best_err:
        best_err, best_delta = e, 10.0**(-p)
assert best_err > 10 * err_qz

print("RANDOM TEST LEAD")
print(f"orbitals n, rank r: {n}, {r}; energy {E:.5f} eV")
print(f"zero, infinite, finite factors: {is_zero.sum()}, "
      f"{is_inf.sum()}, {len(lam)}")
for i in np.argsort(abs(lam)):
    tag = f"dE/d(ka) {vel[i]:+.5f} eV" if on_circle[i] else "evanescent"
    print(f"  |lam| {abs(lam[i]):.5f} phase {np.angle(lam[i]):+.5f} rad {tag}")
print(f"known factor: phase {theta0} rad, QZ error {err_qz:.1e}")
print(f"regularized inverse, best with balancing eigvals: delta {best_delta:.0e} eV, "
      f"error {best_err:.1e}")
print(f"determinant roots, largest relative difference: {err_roots:.1e}")
print(f"velocity vs band slope, largest difference: {err_vel:.1e} eV")
print(f"self-energy vs grown lead (eta {eta} eV): {err_sigma:.1e} eV")
print(f"real-energy modes vs eta = 1e-8 eV: {err_real:.1e} eV")
print(f"open channels {n_right}, transmission {trans:.8f}")


# ---------- contact model: four planes per cell ----------
def chain(onsite, hops):
    """Layer matrix and hopping; hops[3] joins plane 4 to the next cell."""
    Hc = np.diag(np.array(onsite, float))
    for i in range(3):
        Hc[i, i + 1] = Hc[i + 1, i] = hops[i]
    Tc = np.zeros((4, 4))
    Tc[3, 0] = hops[3]
    return Hc, Tc


a, gap, t = 5.4, 1.1, 1.5
half = gap / 2
barrier = 0.6
EF = half - barrier
sites = [half, -half, half, -half]
Hs, Ts = chain(sites, [t] * 4)
I4 = np.eye(4)


def kappa(energy):
    factors = modes(energy * I4 - Hs, Ts)[0]
    return -np.log(min(abs(factors))) / a


for e in (-0.5, -0.2, EF, 0.0, 0.3):
    closed = 4 / a * np.arcsinh(np.sqrt(half**2 - e**2) / (2 * t))
    assert abs(kappa(e) - closed) < 1e-9
kap = kappa(EF)
lam_s, _, zs, infs, _ = modes(EF * I4 - Hs, Ts)
lam_in = lam_s[np.argmin(abs(lam_s))]
assert zs.sum() == 3 and infs.sum() == 3 and len(lam_s) == 2
hb = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20       # eV angstrom^2
mass = hb * 8 * half / (t * a)**2
th = 0.01
edge = eigvalsh(Hs + Ts * np.exp(1j * th) + Ts.T * np.exp(-1j * th))[2]
assert abs((edge - half) / (th / a)**2 / (hb / mass) - 1) < 1e-3

# metal on the left, semiconductor on the right
eps_m, t_m, t_i = -1.0, 2.0, 1.5
Hm, Tm = chain([eps_m] * 4, [t_m] * 4)
Mm = EF * I4 - Hm
F_m, open_m = F_from_modes(Mm, Tm.T)
g_m = inv(Mm - Tm.T @ F_m)[3, 3]
w = EF - eps_m
g_closed = (w - 1j * np.sqrt(4 * t_m**2 - w**2)) / (2 * t_m**2)
assert abs(g_m - g_closed) < 1e-9 and open_m == 1
F_s, open_s = F_from_modes(EF * I4 - Hs, Ts)
assert open_s == 0


def gap_states(contact_hop, cells=8):
    """Density of states per cell and spin, from the full inverse."""
    big = np.kron(np.eye(cells), EF * I4 - Hs).astype(complex)
    big -= np.kron(np.eye(cells, k=1), Ts)
    big -= np.kron(np.eye(cells, k=-1), Ts.T)
    big[-4:, -4:] -= Ts @ F_s
    big[0, 0] -= contact_hop**2 * g_m
    dos = -np.diag(inv(big)).imag / np.pi
    return dos.reshape(cells, 4).sum(axis=1)


dos = gap_states(t_i)
ratio = dos[1:] / dos[:-1]
assert max(abs(ratio / abs(lam_in)**2 - 1)) < 1e-6
assert max(abs(gap_states(0.0))) < 1e-12

print("CONTACT MODEL (rough silicide-on-silicon regime)")
print(f"cell {a} A, gap {gap} eV, hopping {t} eV, barrier {barrier} eV")
print(f"Fermi level from midgap {EF:.3f} eV; band-edge mass {mass:.3f} m_e")
print(f"metal site {eps_m} eV, hopping {t_m} eV, contact bond {t_i} eV")
print(f"zero, infinite, finite factors: {zs.sum()}, {infs.sum()}, "
      f"{len(lam_s)}")
print(f"decaying factor {lam_in.real:.5f}, kappa {kap:.5f} 1/A")
print(f"amplitude length {1/kap:.3f} A; density length {0.5/kap:.3f} A"
      f" = {0.05/kap:.4f} nm")
print("gap states per eV, spin, cell 1-4: "
      + " ".join(f"{x:.5f}" for x in dos[:4]))
print(f"ratio per cell {ratio[0]:.5f}, factor squared {abs(lam_in)**2:.5f}")

# ---------- defective zeros and flat bands: cut one bond ----------
Hcut, Tcut = chain(sites, [t, 0.0, t, t])
W = np.linalg.qr(cgauss(4, 4))[0]
Hw, Tw = W @ Hcut @ dag(W), W @ Tcut @ dag(W)
_, _, zc, ic, pairs = modes(EF * I4 - Hw, Tw, tol=1e-5)
assert zc.sum() == 4 and ic.sum() == 4
spread = max(abs(pairs[0, zc] / pairs[1, zc]))
F_cut = F_from_subspace(EF * I4 - Hw, Tw)
assert norm(F_cut) > 0.1 and norm(F_cut @ F_cut) < 1e-10
fragment = np.diag(sites) + t * (np.eye(4, k=1) + np.eye(4, k=-1))
E_flat = eigvalsh(fragment)[2]


def smallest_singular(energy, x):
    Q = dag(Tw) - x * (energy * I4 - Hw) + x * x * Tw
    return np.linalg.svd(Q, compute_uv=False)[-1]


trial = (0.3 + 0.4j, -1.2 + 0.1j, 0.8j)
assert max(smallest_singular(E_flat, x) for x in trial) < 1e-12
assert min(smallest_singular(EF, x) for x in trial) > 1e-3
print("CUT BOND")
print(f"zero, infinite factors {zc.sum()}, {ic.sum()}; "
      f"largest computed zero {spread:.1e}")
print(f"norm of F {norm(F_cut):.4f}, of F squared {norm(F_cut @ F_cut):.1e}")
print(f"flat band (singular pencil) at {E_flat:.5f} eV")

# ---------- size of neglected effects, rough silicon inputs ----------
doping, eps_r, temp = 1e20, 12.0, 300.0            # cm^-3, 1, K
m_t, m_l, valleys = 0.19, 0.92, 6
kT = sc.k * temp / sc.e
m_dos = (m_t**2 * m_l)**(1 / 3)
kF = (3 * np.pi**2 * doping * 1e-24 / valleys)**(1 / 3)
zeta = hb * kF**2 / m_dos                          # zero-temperature value
Nc = 2 * valleys * (m_dos * sc.m_e * sc.k * temp
                    / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
bend = barrier + zeta
eps = eps_r * sc.epsilon_0
width = np.sqrt(2 * eps * bend / (sc.e * doping * 1e6)) * 1e10
field = 2 * bend / width                           # V per angstrom
drop = bend * (1 - (1 - 1 / (kap * width))**2)
image = np.sqrt(sc.e * field * 1e10 / (4 * np.pi * eps))
turn = width * (1 - np.sqrt(zeta / bend))
xs = (np.arange(400) + 0.5) * turn / 400
local = [half - (bend * (1 - x / width)**2 - zeta) for x in xs]
tunnel = np.exp(-2 * sum(kappa(e) for e in local) * turn / 400)
area = a**2 / 2                                    # one chain per area
density = 2 * dos.sum() / area                     # both spins
dipole = (density * abs(EF) * (0.5 / kap)
          * sc.e / eps * 1e10)                     # neutral level at midgap
print("NEGLECTED EFFECTS (estimates)")
print(f"rough inputs: doping {doping:.0e} cm^-3, eps_r {eps_r}, {temp} K")
print(f"rough valley masses {m_t}, {m_l} m_e; valleys {valleys}")
print(f"doping / band density {doping/Nc:.2f}; "
      f"Fermi level above band edge {zeta:.4f} eV")
print(f"depletion width {width/10:.3f} nm, peak field "
      f"{field*100:.2f} MV/cm")
print(f"band bending / gap {bend/gap:.3f} (below 1: no band-to-band)")
print(f"bending over amplitude length {drop:.4f} eV, "
      f"kappa change {100*(kappa(EF+drop)/kap-1):+.1f} %")
print(f"kT {kT:.5f} eV, kappa change for E + kT "
      f"{100*(kappa(EF+kT)/kap-1):+.2f} %")
print(f"image lowering {image:.3f} eV; interface dipole {dipole:.4f} eV")
print(f"amplitude length scaled to valley masses: "
      f"{np.sqrt(mass/m_t)/kap:.2f}, {np.sqrt(mass/m_l)/kap:.2f} A")
print(f"transverse momentum {kF:.4f} 1/A, isotropic chain mass: kappa change "
      f"{100*(np.hypot(kap, kF)/kap-1):+.1f} %")
print(f"WKB tunnelling factor {tunnel:.2e}, thermal factor "
      f"{np.exp(-barrier/kT):.2e}")
print("checks complete")
```

Printed output:

```
RANDOM TEST LEAD
orbitals n, rank r: 6, 2; energy 3.20807 eV
zero, infinite, finite factors: 4, 4, 4
  |lam| 0.00940 phase +3.13330 rad evanescent
  |lam| 1.00000 phase +2.34513 rad dE/d(ka) -0.96109 eV
  |lam| 1.00000 phase +0.90000 rad dE/d(ka) +0.99759 eV
  |lam| 106.38689 phase +3.13330 rad evanescent
known factor: phase 0.9 rad, QZ error 2.4e-15
regularized inverse, best with balancing eigvals: delta 1e-06 eV, error 4.5e-06
determinant roots, largest relative difference: 8.6e-14
velocity vs band slope, largest difference: 3.0e-09 eV
self-energy vs grown lead (eta 0.05 eV): 1.1e-15 eV
real-energy modes vs eta = 1e-8 eV: 1.4e-08 eV
open channels 1, transmission 1.00000000
CONTACT MODEL (rough silicide-on-silicon regime)
cell 5.4 A, gap 1.1 eV, hopping 1.5 eV, barrier 0.6 eV
Fermi level from midgap -0.050 eV; band-edge mass 0.256 m_e
metal site -1.0 eV, hopping 2.0 eV, contact bond 1.5 eV
zero, infinite, finite factors: 3, 3, 2
decaying factor 0.48370, kappa 0.13450 1/A
amplitude length 7.435 A; density length 3.717 A = 0.3717 nm
gap states per eV, spin, cell 1-4: 0.15270 0.03573 0.00836 0.00196
ratio per cell 0.23396, factor squared 0.23396
CUT BOND
zero, infinite factors 4, 4; largest computed zero 1.7e-09
norm of F 0.9301, of F squared 3.3e-16
flat band (singular pencil) at 1.07793 eV
NEGLECTED EFFECTS (estimates)
rough inputs: doping 1e+20 cm^-3, eps_r 12.0, 300.0 K
rough valley masses 0.19, 0.92 m_e; valleys 6
doping / band density 3.64; Fermi level above band edge 0.0740 eV
depletion width 2.990 nm, peak field 4.51 MV/cm
band bending / gap 0.613 (below 1: no band-to-band)
bending over amplitude length 0.2935 eV, kappa change -9.9 %
kT 0.02585 eV, kappa change for E + kT +0.32 %
image lowering 0.233 eV; interface dipole 0.0766 eV
amplitude length scaled to valley masses: 8.62, 3.92 A
transverse momentum 0.0790 1/A, isotropic chain mass: kappa change +16.0 %
WKB tunnelling factor 1.89e-02, thermal factor 8.33e-11
checks complete
```
